# How the Choice of Interface Plane Changes an Extrapolated Potential Lineup: a program that tests the result

```python
"""
Result under test: if the electron potential energy V(z) is straight in two
layers with fields E_left and E_right, the extrapolated lineup
    D(z0) = V_right(z0) - V_left(z0)
changes by e*(E_right - E_left)*shift when the plane z0 moves by shift.
For 1 V/nm and 0.1 nm this is 0.1 eV.

Test road: a microscopic charge model of a periodic GaN/AlN stack, Poisson's
equation, double macroscopic average, line fits and extrapolation.
Symbols: z in nm, V in eV, charge density in e/nm^3 (e > 0), V = -e*phi,
dV/dz = e*E, V'' = coupling*density, coupling = 4 pi e^2 (Gaussian units).
GaN fills 0 < z < width_gan, AlN the rest of the period.
All material parameters are rough round values.
"""
import numpy as np
from scipy import constants as const

coupling = const.e / const.epsilon_0 * 1e9      # eV nm
target_field_step = 1.0                         # V/nm, AlN minus GaN
shift = 0.1                                     # nm
cell_gan, cell_aln, cells = 0.26, 0.25, 10      # nm, nm, bilayers per layer
width_gan, width_aln = cells * cell_gan, cells * cell_aln
period = width_gan + width_aln
sheet = 90.0                                    # e/nm^2 per bilayer
s_plus, s_gan, s_aln = 0.020, 0.060, 0.058      # Gaussian widths, nm
displacement = target_field_step * cell_gan / (coupling * sheet)

points = 2040
dz = period / points
z = np.arange(points) * dz
k = 2 * np.pi * np.fft.fftfreq(points, dz)
half_window = 0.4                               # nm, for the line fits
center_gan = width_gan / 2
center_aln = width_gan + width_aln / 2


def gaussian(center, width):
    x = (z - center + period / 2) % period - period / 2
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def charge_density(disp):
    """Negative charge in GaN is displaced by -disp: polarization along +z."""
    rho = np.zeros(points)
    for j in range(cells):
        c = (j + 0.5) * cell_gan
        rho += sheet * (gaussian(c, s_plus) - gaussian(c - disp, s_gan))
        c = width_gan + (j + 0.5) * cell_aln
        rho += sheet * (gaussian(c, s_plus) - gaussian(c, s_aln))
    return rho


def smooth(f, passes=1):
    """Average over one GaN cell and then over one AlN cell."""
    box = np.sinc(k * cell_gan / (2 * np.pi))
    box = box * np.sinc(k * cell_aln / (2 * np.pi))
    return np.fft.ifft(np.fft.fft(f) * box**passes).real


def solve_poisson(rho):
    rho_k = np.fft.fft(rho)
    v_k = np.zeros(points, dtype=complex)
    v_k[1:] = -coupling * rho_k[1:] / k[1:]**2
    return np.fft.ifft(v_k).real


def fit_line(v, center):
    """Return slope, value at center, center, largest residual."""
    use = np.abs(z - center) <= half_window
    slope, value = np.polyfit(z[use] - center, v[use], 1)
    residual = v[use] - value - slope * (z[use] - center)
    return slope, value, center, np.max(np.abs(residual))


def at(line, position):
    return line[1] + line[0] * (position - line[2])


def analyse(disp, passes=1):
    rho = charge_density(disp)
    v = solve_poisson(rho)
    v_smooth = smooth(v, passes)
    gan = fit_line(v_smooth, center_gan)
    aln = fit_line(v_smooth, center_aln)
    return rho, v, gan, aln


rho, v_micro, gan, aln = analyse(displacement)
plane = width_gan


def lineup(position):
    return at(aln, position) - at(gan, position)


field_step = aln[0] - gan[0]
lineup_a, lineup_b = lineup(plane), lineup(plane + shift)
change = lineup_b - lineup_a

# The averaged potential is straight where the lines are fitted.
assert max(gan[3], aln[3]) < 1e-6

# Fields from the fits against the polarization of the cells.
polarization = sheet * displacement / cell_gan
assert abs(field_step - coupling * polarization) < 1e-6
assert abs(gan[0] * width_gan + aln[0] * width_aln) < 1e-6

# Main result: fitted lineups against the field step known from the cells.
assert abs(change - coupling * polarization * shift) < 1e-6
assert abs(change - 0.1) < 1e-6
assert abs(lineup(plane - shift) - lineup_a + 0.1) < 1e-6

# Lineup from moments of the averaged charge between the layer centres.
rho_smooth = smooth(rho)
between = (z > center_gan) & (z < center_aln)
zb, rb = z[between], rho_smooth[between]
sigma = np.sum(rb) * dz
assert abs(coupling * sigma - field_step) < 1e-6
for position, value in ((plane, lineup_a), (plane + shift, lineup_b)):
    moment = np.sum((zb - position) * rb) * dz
    assert abs(-coupling * moment - value) < 1e-6

# The lineup vanishes at the centroid of the interface charge.
centroid = np.sum(zb * rb) * dz / sigma
assert abs(lineup(centroid)) < 1e-6


def mean_potential(cell, s_minus, disp):
    """Mean V of a layer from the second moment of one cell."""
    second = sheet * (s_plus**2 - s_minus**2 - disp**2)
    return coupling * second / (2 * cell)


expected = mean_potential(cell_aln, s_aln, 0.0)
expected -= mean_potential(cell_gan, s_gan, displacement)
assert abs(lineup_a - expected) < 1e-6

# Control: without polarization the chosen plane does not matter.
_, _, gan0, aln0 = analyse(0.0)
control_a = at(aln0, plane) - at(gan0, plane)
control_b = at(aln0, plane + shift) - at(gan0, plane + shift)
control_expected = mean_potential(cell_aln, s_aln, 0.0)
control_expected -= mean_potential(cell_gan, s_gan, 0.0)
assert abs(control_b - control_a) < 1e-6
assert abs(control_a - control_expected) < 1e-6

# Control: a second pass of the filter leaves both lineups unchanged.
_, _, gan2, aln2 = analyse(displacement, passes=2)
for position, value in ((plane, lineup_a), (plane + shift, lineup_b)):
    again = at(aln2, position) - at(gan2, position)
    assert abs(again - value) < 1e-6


def mean_lineup(right_plane, left_plane):
    """Mean AlN-minus-GaN lineup of the two interfaces of the period."""
    left = at(aln, left_plane + period) - at(gan, left_plane)
    return (lineup(right_plane) + left) / 2


mean_start = mean_lineup(plane, 0.0)
opposite = mean_lineup(plane + shift, -shift) - mean_start
same_way = mean_lineup(plane + shift, shift) - mean_start
assert abs(opposite) < 1e-6
assert abs(same_way - coupling * polarization * shift) < 1e-6

# Neglected effect: uncompensated donors bend the potential in GaN.
donors_cm3, permittivity = 1e19, 10.0
curvature = coupling * donors_cm3 * 1e-21 / permittivity   # eV/nm^2
distance = width_gan / 2
x = np.linspace(-half_window, half_window, 4001)
bent_fit = np.polyfit(x, curvature * x**2 / 2, 1)
bend_error = curvature * distance**2 / 2 - np.polyval(bent_fit, distance)
bend_formula = curvature / 2 * (distance**2 - half_window**2 / 3)
assert abs(bend_error / bend_formula - 1) < 2e-3   # finite sampling of x
far = distance + shift
bend_far = curvature * far**2 / 2 - np.polyval(bent_fit, far)
bend_change = bend_far - bend_error

# Neglected effects: field error, misplaced bilayer, carriers across the gap.
field_error = 0.01 * field_step
carried_error = field_error * distance
bilayer_change = lineup(plane + cell_gan) - lineup_a
gap, temperature = 3.4, 300.0
drop = abs(gan[0]) * width_gan
gap_left = gap - drop
assert gap_left > 0
kt = const.k * temperature / const.e
thermal_factor = np.exp(-gap_left / (2 * kt))
limit_width = gap / abs(gan[0])

sigma_si = sigma * const.e * 1e18 * 1e2         # uC/cm^2
print(f"GaN bilayer height: {cell_gan:.2f} nm")
print(f"AlN bilayer height: {cell_aln:.2f} nm")
print(f"bilayers in each layer: {cells}")
print(f"GaN layer width: {width_gan:.2f} nm")
print(f"AlN layer width: {width_aln:.2f} nm")
print(f"positive charge per bilayer: {sheet:.0f} e/nm^2")
print(f"width of positive Gaussian: {s_plus:.3f} nm")
print(f"width of negative Gaussian, GaN: {s_gan:.3f} nm")
print(f"width of negative Gaussian, AlN: {s_aln:.3f} nm")
print(f"displacement in GaN: {displacement:.3e} nm")
print(f"4 pi e^2: {coupling:.4f} eV nm")
print(f"swing of microscopic V: {np.ptp(v_micro):.2f} eV")
print(f"half width of fit window: {half_window:.1f} nm")
print(f"field in GaN: {gan[0]:.4f} V/nm")
print(f"field in AlN: {aln[0]:.4f} V/nm")
print(f"field difference AlN - GaN: {field_step:.4f} V/nm")
print(f"field difference: {field_step * 10:.3f} MV/cm")
print(f"total interface charge: {sigma:.5f} e/nm^2")
print(f"total interface charge: {sigma_si:.4f} uC/cm^2")
print(f"first plane z0: {plane:.2f} nm")
print(f"displacement of plane: {shift:.2f} nm")
print(f"lineup at first plane: {lineup_a:.4f} eV")
print(f"lineup at displaced plane: {lineup_b:.4f} eV")
print(f"change of lineup: {change:.4f} eV")
print(f"full range for +/- shift: {2 * change:.4f} eV")
print(f"charge centroid, zero lineup: {centroid:.4f} nm")
print(f"centroid minus first plane: {centroid - plane:.4f} nm")
print(f"lineup without polarization: {control_a:.4f} eV")
print(f"its change with plane: {abs(control_b - control_a):.4f} eV")
print(f"mean lineup, planes moved oppositely: {abs(opposite):.4f} eV change")
print(f"mean lineup, planes moved together: {same_way:.4f} eV change")
print(f"donor density (rough): {donors_cm3:.0e} cm^-3")
print(f"relative permittivity (rough): {permittivity:.0f}")
print(f"donor curvature of V: {curvature:.4f} eV/nm^2")
print(f"distance layer centre to plane: {distance:.2f} nm")
print(f"extrapolation error from donors: {bend_error:.4f} eV")
print(f"its change over the plane shift: {bend_change:.4f} eV")
print(f"1 percent field-difference error: {field_error:.3f} V/nm")
print(f"that error carried to plane: {carried_error:.4f} eV")
print(f"lineup change for one GaN bilayer: {bilayer_change:.4f} eV")
print(f"GaN gap (rough): {gap:.1f} eV")
print(f"potential drop across GaN: {drop:.3f} eV")
print(f"gap minus drop: {gap_left:.3f} eV")
print(f"GaN width where drop equals gap, same field: {limit_width:.2f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal factor exp(-(gap-drop)/2kT): {thermal_factor:.1e}")
print("all assertions hold")
```

Printed output:

```
GaN bilayer height: 0.26 nm
AlN bilayer height: 0.25 nm
bilayers in each layer: 10
GaN layer width: 2.60 nm
AlN layer width: 2.50 nm
positive charge per bilayer: 90 e/nm^2
width of positive Gaussian: 0.020 nm
width of negative Gaussian, GaN: 0.060 nm
width of negative Gaussian, AlN: 0.058 nm
displacement in GaN: 1.597e-04 nm
4 pi e^2: 18.0951 eV nm
swing of microscopic V: 26.15 eV
half width of fit window: 0.4 nm
field in GaN: -0.4902 V/nm
field in AlN: 0.5098 V/nm
field difference AlN - GaN: 1.0000 V/nm
field difference: 10.000 MV/cm
total interface charge: 0.05526 e/nm^2
total interface charge: 0.8854 uC/cm^2
first plane z0: 2.60 nm
displacement of plane: 0.10 nm
lineup at first plane: 0.3679 eV
lineup at displaced plane: 0.4679 eV
change of lineup: 0.1000 eV
full range for +/- shift: 0.2000 eV
charge centroid, zero lineup: 2.2321 nm
centroid minus first plane: -0.3679 nm
lineup without polarization: 0.3678 eV
its change with plane: 0.0000 eV
mean lineup, planes moved oppositely: 0.0000 eV change
mean lineup, planes moved together: 0.1000 eV change
donor density (rough): 1e+19 cm^-3
relative permittivity (rough): 10
donor curvature of V: 0.0181 eV/nm^2
distance layer centre to plane: 1.30 nm
extrapolation error from donors: 0.0148 eV
its change over the plane shift: 0.0024 eV
1 percent field-difference error: 0.010 V/nm
that error carried to plane: 0.0130 eV
lineup change for one GaN bilayer: 0.2600 eV
GaN gap (rough): 3.4 eV
potential drop across GaN: 1.275 eV
gap minus drop: 2.125 eV
GaN width where drop equals gap, same field: 6.94 nm
temperature: 300 K
thermal factor exp(-(gap-drop)/2kT): 1.4e-18
all assertions hold
```
